# Uniform 90-degree polarization rotation in BaTiO3: barrier and thermal cell number

## Problem

A small BaTiO3 particle at 300 K is polarized uniformly along a cube axis. Its polarization turns as a whole to a perpendicular cube axis. Using published Landau coefficients, estimate the free-energy barrier per unit cell. How many cells must turn together for the barrier to equal \(kT\)? Which neglected effects could change the answer?

**Assumptions.** The particle is free of stress, so its strain follows the polarization \(\mathbf P\). It is short-circuited, so no electric field acts inside it. Bulk coefficients are used at every size. With \(x=P_1^2\), \(y=P_2^2\), \(z=P_3^2\), the free energy density is the eighth-order cubic polynomial

\[
\begin{aligned}
f={}&a_1(x+y+z)+a_{11}(x^2+y^2+z^2)+a_{12}(xy+yz+zx)\\
&+a_{111}(x^3+y^3+z^3)+a_{112}[x^2(y+z)+y^2(z+x)+z^2(x+y)]+a_{123}xyz\\
&+a_{1111}(x^4+y^4+z^4)+a_{1112}[x^3(y+z)+y^3(z+x)+z^3(x+y)]\\
&+a_{1122}(x^2y^2+y^2z^2+z^2x^2)+a_{1123}(x^2yz+y^2zx+z^2xy).
\end{aligned}
\]

In the algebra \(P\) is in C/m² and \(f\) in J/m³. In this set only \(a_1=a_0(T-T_0)\) depends on temperature, with \(a_0=4.124\times10^5\) and \(T_0=388.15\) K. At 300 K the coefficients are:

- \(a_1=-3.635\times10^7\), \(a_{11}=-2.097\times10^8\), \(a_{12}=7.974\times10^8\)
- \(a_{111}=1.294\times10^9\), \(a_{112}=-1.950\times10^9\), \(a_{123}=-2.500\times10^9\)
- \(a_{1111}=3.863\times10^{10}\), \(a_{1112}=2.529\times10^{10}\), \(a_{1122}=1.637\times10^{10}\), \(a_{1123}=1.367\times10^{10}\)

The cell edges are taken as 0.399 and 0.403 nm, so the cell volume is \(v=0.399^2\times0.403=0.06416\) nm³.

## Solution

### The starting state

For \(\mathbf P=(P,0,0)\), \(f=a_1x+a_{11}x^2+a_{111}x^3+a_{1111}x^4\). Since \(df/dP=2P\,df/dx\), a polarized stationary state obeys

\[
a_1+2a_{11}x+3a_{111}x^2+4a_{1111}x^3=0 .
\]

The coefficients change sign once, so there is one positive root: \(x=0.0672\), or \(P_t=25.9\) μC/cm². There

\[
f_t=0.0672\,(-3.635-1.410+0.585+1.174)\times10^7\approx-2.209\times10^6\ \text{J/m}^3 .
\]

### The plane of rotation

Set \(z=0\), \(x=s+d\), \(y=s-d\). Here \(s\) is half of \(|\mathbf P|^2\), and \(d\) measures the departure from the face diagonal. The sums needed are

\[
\begin{aligned}
x+y&=2s, & x^2+y^2&=2s^2+2d^2,\\
xy&=s^2-d^2, & x^3+y^3&=2s^3+6sd^2,\\
x^2y+xy^2&=2s^3-2sd^2, & x^4+y^4&=2s^4+12s^2d^2+2d^4,\\
x^3y+xy^3&=2s^4-2d^4, & x^2y^2&=s^4-2s^2d^2+d^4.
\end{aligned}
\]

Only even powers of \(d\) occur, because exchanging \(P_1\) and \(P_2\) leaves \(f\) unchanged. With \(q=d^2\), collecting powers of \(q\) gives

\[
f=F(s)+A(s)\,q+B\,q^2,
\]

\[
\begin{aligned}
F&=2a_1s+(2a_{11}+a_{12})s^2+2(a_{111}+a_{112})s^3+(2a_{1111}+2a_{1112}+a_{1122})s^4,\\
A&=2a_{11}-a_{12}+(6a_{111}-2a_{112})s+(12a_{1111}-2a_{1122})s^2,\\
B&=2a_{1111}-2a_{1112}+a_{1122}.
\end{aligned}
\]

In numbers,

\[
\begin{aligned}
F&=-7.271\times10^7s+3.780\times10^8s^2-1.312\times10^9s^3+1.442\times10^{11}s^4,\\
A&=-1.217\times10^9+1.166\times10^{10}s+4.308\times10^{11}s^2,\qquad B=4.305\times10^{10}.
\end{aligned}
\]

### Is the face diagonal the pass?

By symmetry, the point with \(P_1=P_2\) and \(F'(s)=0\) is stationary. The quadratic \(F''(s)\) has a negative discriminant and is positive, so \(F'\) has one root: \(s=0.0434\), or \(P_1=P_2=20.8\) μC/cm². This is the orthorhombic state, with \(f_o=-2039.1\) kJ/m³.

To find its stability against rotation, displace \(\mathbf P\) by \(u\) along \((1,-1,0)/\sqrt2\). Then \(P_1^2-P_2^2=2\sqrt{2s}\,u\), so \(d=\sqrt{2s}\,u\) and \(q=2su^2\). The accompanying change of \(s\) is second order in \(u\) and costs nothing at that order because \(F'=0\). Hence

\[
\frac{\partial^2 f}{\partial u^2}=4sA(s)\approx 4(0.0434)(1.03\times10^8)=1.8\times10^7>0 .
\]

The other two curvatures are also positive, \(5.45\times10^7\) and \(31.97\times10^7\) J m/C². The orthorhombic point is therefore a metastable minimum at 300 K, and the pass must lie between it and the tetragonal state.

### The true saddle

Away from the diagonal and the axes, \(s\) and \(q\) are valid independent coordinates. Stationarity requires

\[
\frac{\partial f}{\partial q}=A+2Bq=0,\qquad \frac{\partial f}{\partial s}=F'+A'q=0 .
\]

The first equation gives \(q=-A/(2B)\). Inserting it in the second leaves a cubic:

\[
F'-\frac{AA'}{2B}=9.21\times10^7+1.135\times10^{10}s-1.790\times10^{11}s^2-3.735\times10^{12}s^3=0 .
\]

There is again one sign change and one positive root, \(s=0.04097\), with \(q=1.848\times10^{-4}\). Since \(0<q<s^2\), both squared components are positive. With \(d=\sqrt q=0.0136\),

\[
P_1=\sqrt{s+d}=0.234,\qquad P_2=\sqrt{s-d}=0.165\ \text{C/m}^2 .
\]

This monoclinic state lies 35.3° from the starting axis. Its mirror image, with \(d\) negative, lies 35.3° from the final axis.

Its character in the plane follows from the determinant of second derivatives,

\[
2B\,(F''+A''q)-(A')^2\approx3.0\times10^{20}-2.2\times10^{21}<0,
\]

which identifies a saddle. Out of the plane the curvature is

\[
\begin{aligned}
2\left.\frac{\partial f}{\partial z}\right|_{z=0}=2\,[&a_1+a_{12}(x+y)+a_{112}(x^2+y^2)+a_{123}xy\\
&+a_{1112}(x^3+y^3)+a_{1123}xy(x+y)]=4.86\times10^7>0 ,
\end{aligned}
\]

so there is one unstable direction.

A lower route could still exist elsewhere. Replacing each \(P_i\) by \(|P_i|\) leaves \(f\) unchanged, so it is enough to search the positive octant. On a grid of spacing 0.3 μC/cm² reaching 34 μC/cm² along each axis, the lowest level connecting two tetragonal wells was 180.2 kJ/m³ above them. This agrees with the saddle value below within the 3% allowed for the grid.

### Barrier and cell number

At the saddle \(A=-2Bq\), so \(f_s=F(s)-Bq^2=-2028.2-1.5\approx-2029.6\) kJ/m³, the last digit coming from unrounded values. Therefore

\[
\Delta f=f_s-f_t=-2029.6+2209.4=179.8\ \text{kJ/m}^3,
\]

\[
v\,\Delta f=1.15\times10^{-23}\ \text{J}=0.072\ \text{meV per cell}.
\]

For \(N\) cells with the same \(\mathbf P\) the barriers add. Equality with \(kT=25.85\) meV occurs at

\[
N^*=\frac{kT}{v\,\Delta f}=\frac{25.85}{0.0720}\approx 360,
\]

which is a cube of edge \((N^*v)^{1/3}\approx2.8\) nm.

### A few cases

The temperature is 300 K unless stated.

| Case | \(\Delta f\) (kJ/m³) | \(N^*\) |
|---|---:|---:|
| Monoclinic saddle | 180 | 359 |
| Orthorhombic point used as the pass | 170 | 379 |
| Rotation at fixed \(\lvert\mathbf P\rvert\) | 327 | 198 |
| Saddle, 295 K | 151 | 421 |
| Saddle, 305 K | 211 | 310 |
| Published sixth-order set | 193 | 335 |

Using the orthorhombic point underestimates the barrier by 5%, since that well is only 9.45 kJ/m³ deep measured from the saddle. Holding \(|\mathbf P|\) at its tetragonal value nearly doubles the barrier. On the relaxed route \(|\mathbf P|\) grows from 25.9 to 28.6 μC/cm² at the saddle, and this growth lowers the energy.

The temperature dependence follows from stationarity. In \(df/dT=\partial f/\partial T+\nabla_P f\cdot d\mathbf P/dT\) the second term vanishes at both ends, leaving

\[
\frac{d\Delta f}{dT}=a_0\,(2s-P_t^2)=4.124\times10^5\,(0.0819-0.0672)\approx6.1\ \text{kJ/(m}^3\text{K)},
\]

or 3.4% per kelvin. Near 300 K the barrier rises on heating because the saddle has the larger \(|\mathbf P|\).

The two saddles merge with the orthorhombic point when \(q\to0\), which requires \(A(s)=0\) and \(F'(s)=0\) together. The first gives \(s=0.0413\). The second then gives \(a_1=-3.258\times10^7\), hence \(T=388.15-79.0\approx309\) K. Above this temperature the orthorhombic point is unstable against rotation, so the picture of two saddles beside an orthorhombic well fails there.

### What \(N^*\) means

\(N^*\) marks a scale, not a sharp threshold. Suppose a uniform cluster has Boltzmann weight \(\exp(-Nvf/kT)\). At \(N^*\) it then spends a share 0.32 of its time farther than 35.3° from every cube axis. Randomly distributed directions would give \(1-3(1-\cos35.3^\circ)\approx0.45\), since the six cones around the axes do not overlap. The direction is thus only weakly held. At \(10N^*\) the share falls to 0.0002.

This use of \(f\) is an extrapolation: Landau coefficients describe a free energy already averaged over short-range fluctuations. The value 0.072 meV per cell does not mean that single cells hop independently over such a barrier.

### Neglected effects and the real material

**Strain.** If surroundings hold the strain at its tetragonal value, the added energy density is \(\tfrac12\Delta\varepsilon_{ij}C_{ijkl}\Delta\varepsilon_{kl}\), where \(\Delta\varepsilon\) is the change of spontaneous strain. That strain is \(\varepsilon_{11}=Q_{11}P_1^2+Q_{12}(P_2^2+P_3^2)\), cyclically, and \(\varepsilon_{12}=Q_{44}P_1P_2\). Take \(Q_{11},Q_{12},Q_{44}=0.10,-0.034,0.029\) m⁴/C² and \(c_{11},c_{12},c_{44}=178,96,122\) GPa. From the start to the saddle,

\[
(\Delta\varepsilon_{11},\Delta\varepsilon_{22},\Delta\varepsilon_{33},\Delta\varepsilon_{12})\approx(-2.2,\ 3.2,\ -0.5,\ 1.1)\times10^{-3}.
\]

The cost is 937 kJ/m³, or 5.2 barriers. Adding it would reduce the cell number to about 58. This only sizes the effect at the stress-free saddle; it is not the barrier of a clamped crystal. With the strain held fixed at its starting value, polarization along the final axis is unstable and relaxes back to the starting axis. There is then no second well to turn into, so a 90° rotation requires the strain to change too.

**Screening.** Suppose the compensating charge on a sphere stays frozen while \(\mathbf P\) changes by \(\Delta P=16.7\) μC/cm². The field is \(-\Delta\mathbf P/(3\varepsilon_0)\), and the energy density is \(\Delta P^2/(6\varepsilon_0)=528\) MJ/m³, about 2900 barriers. This takes the background permittivity \(\varepsilon_b\) of the particle as 1. In general the cost is \(\Delta P^2/[2\varepsilon_0(\varepsilon_b+2)]\), which is 169 MJ/m³, or about 940 barriers, for an assumed \(\varepsilon_b=7.35\). The polarization would not follow the assumed path at either cost, so the estimate requires charge that keeps pace with the rotation. It must also screen almost perfectly. If the charge sits a small distance \(\lambda\) outside a sphere of radius \(R=1.77\) nm (\(N^*\) cells), the residual field raises \(a_1\) by about \(\lambda/(2\varepsilon_0R)\). A gap of 0.001 Å then acts like heating by 8 K and moves the cell number to about 280, and a gap of 0.1 Å removes the polarized state altogether.

**Surface stress.** A free particle of this size need not be free of stress. A surface stress \(\gamma\) exerts a pressure \(p=2\gamma/R\), which raises \(a_1\) by \(p(Q_{11}+2Q_{12})\). For \(R=1.77\) nm and an assumed \(\gamma=0.5\) N/m, \(p=0.57\) GPa. This acts like heating by 44 K and gives a cell number near 160. At \(\gamma=2\) N/m no polarized state remains.

**Surrounding crystal.** Let a cube of edge \(L=(N^*v)^{1/3}\) turn inside a crystal that does not. With a rough gradient coefficient \(g=10^{-10}\) J m³/C² and a linear transition layer of rough width \(w=1\) nm on each face, the cost is

\[
6L^2w\,\frac g2\left(\frac{\Delta P}{w}\right)^2=\frac{3gL^2\Delta P^2}{w}\approx16\,kT .
\]

This counts the faces only; including edges and corners with a rounded layer of the same width raises the cost to about \(27\,kT\). \(N^*\) is therefore not the size of a nucleus for 90° switching in a crystal.

The coefficients place the orthorhombic–tetragonal and tetragonal–cubic transitions at 281 and 398 K, close to the roughly 280 and 400 K known for bulk BaTiO3. Bulk behaviour at 3 nm is also doubtful. A cube of 360 cells has about 7.1 cells per edge, so a fraction \(1-(5.1/7.1)^3\approx0.63\) of them lie at the surface, where bulk coefficients need not hold. In larger crystals, 90° switching can proceed by domain-wall motion, which this uniform barrier does not describe. The defensible estimate is a few hundred cells, for a particle that is free of stress (surface stress included), perfectly screened, turns as a whole and still follows the bulk coefficients. For a real particle of this size these conditions are unproven. The numerical output gives the values behind it.

## Computed results

```
INPUTS
a1 at 300 K = -3.635e+07 SI (J/m3 per power of C/m2)
a11 at 300 K = -2.097e+08 SI (J/m3 per power of C/m2)
a12 at 300 K = 7.974e+08 SI (J/m3 per power of C/m2)
a111 at 300 K = 1.294e+09 SI (J/m3 per power of C/m2)
a112 at 300 K = -1.95e+09 SI (J/m3 per power of C/m2)
a123 at 300 K = -2.5e+09 SI (J/m3 per power of C/m2)
a1111 at 300 K = 3.863e+10 SI (J/m3 per power of C/m2)
a1112 at 300 K = 2.529e+10 SI (J/m3 per power of C/m2)
a1122 at 300 K = 1.637e+10 SI (J/m3 per power of C/m2)
a1123 at 300 K = 1.367e+10 SI (J/m3 per power of C/m2)
a1 slope = 4.124e+05 J m/(C2 K); a1 = 0 at 388.15 K
cell edges = 0.399, 0.403 nm; v = 0.06416 nm3
kT = 25.852 meV
STATES AT 300 K
tetragonal P = 25.93 uC/cm2; f = -2209.4 kJ/m3
orthorhombic P1 = P2 = 20.84 uC/cm2
orthorhombic |P| = 29.48 uC/cm2
orthorhombic f = -2039.1 kJ/m3
saddle P1, P2 = 23.36, 16.54 uC/cm2
saddle |P| = 28.62 uC/cm2
saddle angle from axis = 35.3 degrees
saddle s = 0.04097 C2/m4
saddle q = 1.848e-04 C4/m8
saddle f = -2029.6 kJ/m3
Hessian eigenvalues, 1e7 J m/C2:
  tetragonal: 3.23, 3.23, 59.17
  orthorhombic: 1.79, 5.45, 31.97
  saddle: -2.19, 4.86, 38.32
BARRIER AND CELL NUMBER
barrier density = 179.8 kJ/m3
flooding search = 180.2 kJ/m3
orthorhombic shortcut = 170.4 kJ/m3
orthorhombic well depth = 9.45 kJ/m3
fixed-|P| barrier = 326.5 kJ/m3
barrier per cell = 0.0720 meV = 1.154e-23 J
N* = 359 cells; cube edge = 2.85 nm
N* from shortcut = 379; fixed |P| = 198
time share outside wells: N* 0.317; 10 N* 0.0002
TEMPERATURE AND COEFFICIENTS
barrier slope = 6.05 kJ/(m3 K) = 3.4 %/K
N* at 295 K = 421; at 305 K = 310
orthorhombic well vanishes at 309.1 K
eighth-order set: T-O 281.2 K, T-cubic 398.1 K
sixth-order set: T-O 282.5 K, T-cubic 392.3 K
sixth-order set: barrier 192.6 kJ/m3, N* = 335
NEGLECTED EFFECTS
Q11, Q12, Q44 = 0.1, -0.034, 0.029 m4/C2
c11, c12, c44 = 178, 96, 122 GPa
clamped strain adds 937 kJ/m3 = 5.2 barriers
N for kT with that clamping = 58 cells
|change of P| to saddle = 16.74 uC/cm2
frozen charge adds 528 MJ/m3 = 2935 barriers
rough gradient coefficient = 1e-10 J m3/C2
rough wall width = 1 nm
gradient cost of embedded N* cube = 16 kT
```
